**Pair geminals, permanents and pCCD: a numerical test**

The program tests that a product of P pair geminals with coefficient matrix `C` has determinant coefficients `perm(C[:, S])`, where `S` is the set of doubly occupied orbitals. For `C = [1 | T]` (AP1roG) these reduce to permanents of blocks of the amplitude matrix `T`, and the state equals the pair coupled-cluster doubles (pCCD) state. States of three pairs in seven orbitals are built with signed fermion operators, and the program asserts that their coefficients agree with the permanents and with the exponential series; the output shows deviations below 1e-15. Two small examples assert that the permanent rule fails for geminals with open-shell parts and that some APIG states lie outside AP1roG. For linear H4 in STO-3G, the projected equations are solved and checked against a similarity-transformed full-CI Hamiltonian. The output shows that pCCD recovers 96.2 % of the full-CI correlation energy with left/right orbitals and 35.8 % with canonical ones. In both cases pCCD stays within about 1e-4 hartree of seniority-zero CI (DOCI) in the same orbitals.

## Numerical check

```python
# Result under test: a product of P geminals G_p+ = sum_i C[p,i] P_i+, with pair
# creators P_i+ = a+_{i,up} a+_{i,down}, has determinant coefficients perm(C[:,S]),
# S being the set of doubly occupied orbitals. For C = [1 | T] (AP1roG) these
# reduce to perm(T[holes, particles]) and the state equals the pair coupled-cluster
# doubles (pCCD) state exp(sum_ia T[i,a] P_a+ P_i)|reference>.
# States are dictionaries {bit string: amplitude}; spin orbital 2i is (i, up) and
# 2i+1 is (i, down). Energies are in hartree (Eh), lengths in bohr.
from itertools import combinations, permutations
from math import comb, prod
import numpy as np
from scipy.linalg import expm
from scipy.optimize import root
from pyscf import gto, scf, ao2mo, fci


def parity(bits, k):
    return -1 if bin(bits & ((1 << k) - 1)).count("1") % 2 else 1


def create(state, k):
    return {b | (1 << k): parity(b, k) * x
            for b, x in state.items() if not (b >> k) & 1}


def annihilate(state, k):
    return {b ^ (1 << k): parity(b, k) * x
            for b, x in state.items() if (b >> k) & 1}


def pair_create(state, i):
    return create(create(state, 2 * i + 1), 2 * i)


def pair_annihilate(state, i):
    return annihilate(annihilate(state, 2 * i), 2 * i + 1)


def combine(terms):
    total = {}
    for factor, state in terms:
        for b, x in state.items():
            total[b] = total.get(b, 0.0) + factor * x
    return total


def geminal_product(C):
    state = {0: 1.0}
    for row in C:
        state = combine([(c, pair_create(state, i)) for i, c in enumerate(row)])
    return state


def permanent(M):
    n = len(M)
    return sum(prod(M[r, s[r]] for r in range(n)) for s in permutations(range(n)))


def small_permanent(T, S):
    n_occ = T.shape[0]
    holes = [i for i in range(n_occ) if i not in S]
    particles = [a - n_occ for a in S if a >= n_occ]
    return permanent(T[np.ix_(holes, particles)])


def pair_bits(S):
    return sum(3 << (2 * i) for i in S)


# ---- general geminal product against permanents, three pairs in seven orbitals
rng = np.random.default_rng(7)
P, K = 3, 7
sets = list(combinations(range(K), P))
C = rng.normal(size=(P, K))
state = geminal_product(C)
assert set(state) == {pair_bits(S) for S in sets}
dev_apig = max(abs(state[pair_bits(S)] - permanent(C[:, list(S)])) for S in sets)
assert dev_apig < 1e-12
print(f"pairs P = {P}, orbitals K = {K}, pair determinants = {len(sets)}")
print(f"APIG: largest |coefficient - permanent| = {dev_apig:.1e}")

# ---- AP1roG against small permanents and against the exponential series
T = rng.normal(size=(P, K - P))
ap1rog = geminal_product(np.hstack([np.eye(P), T]))
dev_small = max(abs(ap1rog.get(pair_bits(S), 0.0) - small_permanent(T, S))
                for S in sets)
assert dev_small < 1e-12
term = {pair_bits(range(P)): 1.0}
series = dict(term)
for order in range(1, P + 2):
    term = combine([(T[i, a] / order, pair_create(pair_annihilate(term, i), P + a))
                    for i in range(P) for a in range(K - P)])
    series = combine([(1.0, series), (1.0, term)])
assert not term  # the series ends by itself after P pair excitations
dev_exp = max(abs(series.get(b, 0.0) - ap1rog.get(b, 0.0))
              for b in set(series) | set(ap1rog))
assert dev_exp < 1e-12
print(f"AP1roG: largest |coefficient - small permanent| = {dev_small:.1e}")
print(f"AP1roG: largest |coefficient - pCCD series| = {dev_exp:.1e}")
for k in range(P + 1):
    count = sum(1 for S in sets if sum(a >= P for a in S) == k)
    assert count == comb(P, k) * comb(K - P, k)
    print(f"determinants with a {k}x{k} permanent = {count}")

# ---- the common pairing is needed: two equal geminals with an open-shell part
d1, d2, s = 1.0, 0.5, 0.3
mixed = {0: 1.0}
for _ in range(2):
    mixed = combine([(d1, pair_create(mixed, 0)), (d2, pair_create(mixed, 1)),
                     (s, create(create(mixed, 3), 0)),
                     (s, create(create(mixed, 1), 2))])
mixed_coefficient = mixed[pair_bits((0, 1))]
closed_permanent = permanent(np.array([[d1, d2], [d1, d2]]))
assert abs(mixed_coefficient - (2 * d1 * d2 - 2 * s * s)) < 1e-12
assert abs(mixed_coefficient - closed_permanent) > 0.1
print(f"open-shell example: d1 = {d1}, d2 = {d2}, s = {s}")
print(f"  true coefficient = {mixed_coefficient:.4f}, "
      f"permanent of closed-shell part = {closed_permanent:.4f}")

# ---- AP1roG is a true restriction: an APIG state outside it
G = np.array([[1.0, 0.5, 0.3, 0.1], [0.5, 1.0, 0.1, 0.3]])
g_state = geminal_product(G)
g_ref = g_state[pair_bits((0, 1))]
singles = np.array([[g_state[pair_bits((1 - i, 2 + a))] / g_ref for a in range(2)]
                    for i in range(2)])
g_double = g_state[pair_bits((2, 3))] / g_ref
forced_double = permanent(singles)
row_mixed = np.linalg.inv(G[:, :2]) @ G
mixed_rows_state = geminal_product(row_mixed)
row_double = mixed_rows_state[pair_bits((2, 3))]
row_single = mixed_rows_state[pair_bits((1, 2))]
assert abs(g_double - forced_double) > 0.01
assert abs(row_double - g_double) > 0.01
assert abs(row_single - singles[0, 0]) > 0.01
print(f"APIG example rows: {G[0].tolist()} and {G[1].tolist()}")
print(f"  reference coefficient = {g_ref:.4f}")
print(f"  one-pair ratios 1->3, 1->4, 2->3, 2->4 = "
      + ", ".join(f"{x:.4f}" for x in singles.ravel()))
print(f"  two-pair ratio: APIG = {g_double:.4f}, AP1roG would force "
      f"{forced_double:.4f}")
print(f"  after row mixing to [1|T]: 1->3 ratio = {row_single:.4f}, "
      f"two-pair ratio = {row_double:.4f}")

# ---- linear H4, STO-3G: pCCD, seniority-zero CI (DOCI) and full CI
positions = [-3.5, -1.5, 1.5, 3.5]
mol = gto.M(atom=[["H", (0.0, 0.0, z)] for z in positions], unit="Bohr",
            basis="sto-3g", verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
canonical = mf.mo_coeff
z_matrix = mol.intor("int1e_r")[2]
rotation = np.array([[1.0, 1.0], [1.0, -1.0]]) / np.sqrt(2.0)
blocks = []
for block in (canonical[:, :2], canonical[:, 2:]):
    rotated = block @ rotation
    centre = np.diag(rotated.T @ z_matrix @ rotated)
    blocks.append(rotated[:, np.argsort(centre)])
local = np.hstack(blocks)
centres = np.diag(local.T @ z_matrix @ local)

strings = [int(x) for x in fci.cistring.make_strings(range(4), 2)]
n_str = len(strings)
closed = [q * n_str + q for q in range(n_str)]
closed_sets = [tuple(i for i in range(4) if (x >> i) & 1) for x in strings]
index = dict(zip(closed_sets, closed))
ref, quad = index[(0, 1)], index[(2, 3)]
single_index = [index[(1 - i, a)] for i in range(2) for a in (2, 3)]


def full_ci_matrix(orbitals):
    h1 = orbitals.T @ mf.get_hcore() @ orbitals
    eri = ao2mo.kernel(mol, orbitals)
    h2 = fci.direct_spin1.absorb_h1e(h1, eri, 4, (2, 2), 0.5)
    columns = [fci.direct_spin1.contract_2e(h2, unit.reshape(n_str, n_str), 4,
                                            (2, 2)).ravel()
               for unit in np.eye(n_str ** 2)]
    H = np.array(columns).T + mol.energy_nuc() * np.eye(n_str ** 2)
    g = ao2mo.restore(1, eri, 4)
    exchange = np.array([[g[i, a, i, a] for a in (2, 3)] for i in range(2)])
    return H, exchange


def solve_pair_problem(orbitals):
    H, exchange = full_ci_matrix(orbitals)
    assert np.allclose(H, H.T, atol=1e-10)
    assert abs(H[ref, ref] - mf.e_tot) < 1e-8
    assert abs(H[ref, quad]) < 1e-12  # H moves at most one pair

    def vector(t):
        v = np.zeros(n_str ** 2)
        for S in closed_sets:
            v[index[S]] = small_permanent(t.reshape(2, 2), S)
        return v

    def residual(t):
        Hv = H @ vector(t)
        return Hv[single_index] - Hv[ref] * t

    t = root(residual, np.zeros(4), tol=1e-12).x
    assert np.max(np.abs(residual(t))) < 1e-9
    v = vector(t)
    energy = (H @ v)[ref]
    amplitudes = t.reshape(2, 2)
    # independent road: similarity-transformed Hamiltonian in the full-CI space
    cluster = np.zeros_like(H)
    for i in range(2):
        for a in range(2):
            X = np.zeros((n_str, n_str))
            for col, x in enumerate(strings):
                for b, sign in create(annihilate({x: 1.0}, i), 2 + a).items():
                    X[strings.index(b), col] = sign
            cluster += amplitudes[i, a] * np.kron(X, X)
    wave = expm(cluster)
    H_bar = expm(-cluster) @ H @ wave
    assert np.max(np.abs(wave[:, ref] - v)) < 1e-11
    assert np.max(np.abs(H_bar[single_index, ref])) < 1e-8
    assert abs(H_bar[ref, ref] - energy) < 1e-9
    assert abs(energy - mf.e_tot - np.sum(amplitudes * exchange)) < 1e-8
    e_doci, c_doci = np.linalg.eigh(H[np.ix_(closed, closed)])
    e_fci, c_fci = np.linalg.eigh(H)
    spin = fci.spin_op.spin_square0(c_fci[:, 0].reshape(n_str, n_str), 4, (2, 2))[0]
    assert abs(spin) < 1e-6
    mean = v @ H @ v / (v @ v)
    assert mean >= e_doci[0] - 1e-10 and e_doci[0] >= e_fci[0] - 1e-10
    assert abs(energy - e_doci[0]) < 1e-2  # the root is the ground-state one
    doci = dict(zip(closed_sets, c_doci[:, 0] / c_doci[closed.index(ref), 0]))
    return dict(t=amplitudes, K=exchange, pccd=energy, mean=mean, doci=e_doci[0],
                fci=e_fci[0], double=v[quad], doci_vector=doci)


loc = solve_pair_problem(local)
can = solve_pair_problem(canonical)
assert abs(loc["fci"] - can["fci"]) < 1e-8
assert abs(loc["pccd"] - can["pccd"]) > 1e-4  # pCCD depends on the orbitals
assert abs(loc["doci"] - can["doci"]) > 1e-4

print("H4 atoms at z = " + ", ".join(f"{z:.1f}" for z in positions) + " bohr, STO-3G")
print("orbital centres 1, 2, 3, 4 = "
      + ", ".join(f"{z:.4f}" for z in centres) + " bohr")
for i in range(2):
    for a in range(2):
        print(f"t({i + 1}->{a + 3}) = {loc['t'][i, a]:.6f}, "
              f"exchange integral = {loc['K'][i, a]:.6f} Eh")
t = loc["t"]
print(f"t13*t24 = {t[0, 0] * t[1, 1]:.6f}, t14*t23 = {t[0, 1] * t[1, 0]:.6f}")
print(f"two-pair coefficient, pCCD (permanent) = {loc['double']:.6f}")
dv = loc["doci_vector"]
doci_singles = np.array([[dv[(1 - i, a)] for a in (2, 3)] for i in range(2)])
print(f"two-pair coefficient, DOCI = {dv[(2, 3)]:.6f}, "
      f"permanent of DOCI one-pair ratios = {permanent(doci_singles):.6f}")
print(f"E(Hartree-Fock) = {mf.e_tot:.6f} Eh")
print(f"E(full CI) = {loc['fci']:.6f} Eh")
correlation = loc["fci"] - mf.e_tot
print(f"full-CI correlation energy = {correlation:.6f} Eh")
for name, r in (("left/right", loc), ("canonical", can)):
    print(f"{name} orbitals: E(pCCD) = {r['pccd']:.6f} Eh")
    print(f"{name} orbitals: <H> of the pCCD state = {r['mean']:.6f} Eh")
    print(f"{name} orbitals: E(DOCI) = {r['doci']:.6f} Eh")
    print(f"{name} orbitals: E(pCCD) - E(DOCI) = {r['pccd'] - r['doci']:.2e} Eh")
    print(f"{name} orbitals: pCCD correlation energy = "
          f"{r['pccd'] - mf.e_tot:.6f} Eh, share of full CI = "
          f"{100 * (r['pccd'] - mf.e_tot) / correlation:.1f} %")
print("done: every assertion held")
```

Output:

```
pairs P = 3, orbitals K = 7, pair determinants = 35
APIG: largest |coefficient - permanent| = 8.9e-16
AP1roG: largest |coefficient - small permanent| = 5.6e-17
AP1roG: largest |coefficient - pCCD series| = 1.1e-16
determinants with a 0x0 permanent = 1
determinants with a 1x1 permanent = 12
determinants with a 2x2 permanent = 18
determinants with a 3x3 permanent = 4
open-shell example: d1 = 1.0, d2 = 0.5, s = 0.3
  true coefficient = 0.8200, permanent of closed-shell part = 1.0000
APIG example rows: [1.0, 0.5, 0.3, 0.1] and [0.5, 1.0, 0.1, 0.3]
  reference coefficient = 1.2500
  one-pair ratios 1->3, 1->4, 2->3, 2->4 = 0.2800, 0.2000, 0.2000, 0.2800
  two-pair ratio: APIG = 0.0800, AP1roG would force 0.1184
  after row mixing to [1|T]: 1->3 ratio = 0.3333, two-pair ratio = 0.1156
H4 atoms at z = -3.5, -1.5, 1.5, 3.5 bohr, STO-3G
orbital centres 1, 2, 3, 4 = -2.4714, 2.4714, -2.4848, 2.4848 bohr
t(1->3) = -0.185874, exchange integral = 0.199563 Eh
t(1->4) = -0.003441, exchange integral = 0.009332 Eh
t(2->3) = -0.003441, exchange integral = 0.009332 Eh
t(2->4) = -0.185874, exchange integral = 0.199563 Eh
t13*t24 = 0.034549, t14*t23 = 0.000012
two-pair coefficient, pCCD (permanent) = 0.034561
two-pair coefficient, DOCI = 0.034284, permanent of DOCI one-pair ratios = 0.034544
E(Hartree-Fock) = -2.094104 Eh
E(full CI) = -2.171322 Eh
full-CI correlation energy = -0.077219 Eh
left/right orbitals: E(pCCD) = -2.168355 Eh
left/right orbitals: <H> of the pCCD state = -2.168336 Eh
left/right orbitals: E(DOCI) = -2.168337 Eh
left/right orbitals: E(pCCD) - E(DOCI) = -1.86e-05 Eh
left/right orbitals: pCCD correlation energy = -0.074251 Eh, share of full CI = 96.2 %
canonical orbitals: E(pCCD) = -2.121724 Eh
canonical orbitals: <H> of the pCCD state = -2.121804 Eh
canonical orbitals: E(DOCI) = -2.121850 Eh
canonical orbitals: E(pCCD) - E(DOCI) = 1.26e-04 Eh
canonical orbitals: pCCD correlation energy = -0.027620 Eh, share of full CI = 35.8 %
done: every assertion held
```
